# Intrinsic atomic orbitals: construction and exact span of the occupied space

## Definitions and conventions

A mean-field calculation has been done in a basis B1 of \(n\) linearly independent functions \(\chi_\mu\). A column \(X\) of coefficients stands for the function \(\sum_\mu \chi_\mu X_\mu\). All quantities are real. The results carry over to complex orbitals if transposes become adjoints, orthogonal matrices become unitary, and squared coefficients become absolute squares. With the overlap matrix \(S_1\), the inner product of two functions \(X\) and \(Y\) is \(X^TS_1Y\), and "orthogonal" and "length" refer to this product. The range of a matrix is the space of functions spanned by its columns.

The \(N\) occupied orbitals are the columns of \(C\), with \(C^TS_1C=1\). Each holds two electrons.

A second, minimal basis B2 consists of \(M\ge N\) linearly independent free-atom functions \(\rho_k\), with overlap \(S_2\). It need not lie inside B1. The cross overlap is \((S_{12})_{\mu k}=\langle\chi_\mu|\rho_k\rangle\).

**Projection between the bases.** The best approximation of \(\rho_k\) in B1 minimises
\[
\Big\|\rho_k-\sum_\mu\chi_\mu X_\mu\Big\|^2=(S_2)_{kk}-2X^T(S_{12})_k+X^TS_1X ,
\]
where \((S_{12})_k\) is column \(k\). Setting the derivative with respect to \(X\) to zero gives \(S_1X=(S_{12})_k\). Doing this for all \(k\), and then with the roles of the bases exchanged, yields
\[
P_{12}=S_1^{-1}S_{12},\qquad P_{21}=S_2^{-1}S_{12}^T .
\]

**Orthogonalisation.** For linearly independent columns \(X\), put \(\mathrm{orth}(X)=X(X^TS_1X)^{-1/2}\). The result is orthonormal, and since the right-hand factor is invertible, its range is that of \(X\). If the columns are dependent, orth denotes any orthonormal basis of their range.

**The two occupied spaces.** Projecting the occupied orbitals onto B2 and back removes what free-atom functions cannot describe, such as the contraction of the atoms in a molecule and the part of their polarisation that needs functions absent from B2. Polarisation that B2 can express by mixing its own functions, for instance an even and an odd function on one atom, survives. The result is the depolarised occupied space:
\[
\tilde C=\mathrm{orth}(P_{12}P_{21}C),\qquad O=CC^TS_1,\qquad \tilde O=\tilde C\tilde C^TS_1 .
\]
\(O\) is the orthogonal projector on the occupied space: \(O^2=C(C^TS_1C)C^TS_1=O\), and \(X^TS_1OY=(OX)^TS_1Y\). The same holds for \(\tilde O\). If the occupied orbitals are mixed by an orthogonal matrix \(U\), then \(CUU^TC^T=CC^T\), and the range of \(P_{12}P_{21}CU\) is that of \(P_{12}P_{21}C\). Both projectors therefore depend on the occupied space alone, not on the orbitals chosen in it.

## From the projectors to the orbitals

The projected free-atom functions \(P_{12}\) are to be deformed so that they describe the occupied orbitals exactly. Splitting them with \(O\) alone achieves nothing, because \(O+(1-O)=1\) returns them unchanged. Instead, we ask for a linear map \(T\) with two properties:

- a function in the depolarised occupied space goes to the nearest function in the true occupied space;
- a function orthogonal to the depolarised occupied space goes to the nearest function orthogonal to the true occupied space.

The nearest element of a subspace is the orthogonal projection onto it, so \(T\) acts as \(O\) on the first kind of function and as \(1-O\) on the second. Every function is the sum of \(\tilde Of\) and \((1-\tilde O)f\), one of each kind. The two requirements therefore fix \(T\) completely:
\[
T=O\tilde O+(1-O)(1-\tilde O),\qquad A=\mathrm{orth}(T P_{12}).
\]
The columns of \(A\) are Knizia's intrinsic atomic orbitals (IAOs). Column \(k\) descends from the free-atom function \(\rho_k\) and inherits its label.

## Theorem

Assume

1. \(P_{12}\) has full column rank \(M\);
2. no nonzero function in the occupied space is orthogonal to all of B2, that is, \(S_{12}^TC\) has rank \(N\).

Then there are \(M\) linearly independent IAOs, and their span contains every occupied orbital exactly. If assumption 2 fails, their span does not contain the occupied space.

"Exactly" refers to the orbitals computed in B1. Whatever error B1 or the mean-field model has is inherited unchanged.

## Lemma 1: the overlap of the two occupied spaces is invertible

**Claim.** Under assumption 2, \(\tilde C\) has \(N\) columns and the \(N\times N\) matrix \(C^TS_1\tilde C\) is invertible.

**Proof.** Consider
\[
W=C^TS_1P_{12}P_{21}C=C^TS_1S_1^{-1}S_{12}S_2^{-1}S_{12}^TC=(S_{12}^TC)^TS_2^{-1}(S_{12}^TC).
\]
For any column \(a\), let \(b=S_{12}^TCa\). Then \(a^TWa=b^TS_2^{-1}b\ge0\), because \(S_2^{-1}\) is positive definite, and it vanishes only for \(b=0\). By assumption 2 this requires \(a=0\), so \(W\) is positive definite and invertible.

If \(P_{12}P_{21}Ca=0\), multiplication by \(C^TS_1\) gives \(Wa=0\), hence \(a=0\). The columns of \(P_{12}P_{21}C\) are thus independent, and \(\tilde C=P_{12}P_{21}CG\) with an invertible \(G\). It follows that \(C^TS_1\tilde C=WG\), a product of invertible matrices. ∎

\(W\) has a direct meaning. The projection of an occupied orbital \(c_i\) onto B2 has coefficients \(P_{21}c_i\), so the projected orbitals have the overlap matrix
\[
(P_{21}C)^TS_2(P_{21}C)=C^TS_{12}S_2^{-1}S_2S_2^{-1}S_{12}^TC=W .
\]
Its eigenvalues lie between 0 and 1 and measure how much of the occupied space the free-atom functions already capture.

## Lemma 2: \(T\) is invertible

**Proof.** Let \(Tf=0\). The terms \(O\tilde Of\) and \((1-O)(1-\tilde O)f\) are orthogonal to each other, so each vanishes separately. The first gives
\[
C\,(C^TS_1\tilde C)\,(\tilde C^TS_1f)=0 .
\]
The columns of \(C\) are independent and the middle factor is invertible by Lemma 1, so \(\tilde C^TS_1f=0\) and \(\tilde Of=0\). The second term now reads \((1-O)f=0\), so \(f=Ca\) for some \(a\). Inserting this into \(\tilde C^TS_1f=0\) gives \((C^TS_1\tilde C)^Ta=0\), hence \(a=0\) and \(f=0\). A square matrix with no null vector is invertible. ∎

## Proof of the theorem

**Number of orbitals.** \(P_{12}\) has rank \(M\) by assumption 1 and \(T\) is invertible, so \(TP_{12}\) has rank \(M\). Orthogonalisation keeps the rank.

**Spanning.** By its definition \(\tilde C\) lies in the range of \(P_{12}\): there is a matrix \(K\) with \(\tilde C=P_{12}K\). Since \(\tilde O\tilde C=\tilde C\) and \((1-\tilde O)\tilde C=0\),
\[
TP_{12}K=T\tilde C=O\tilde C=C\,(C^TS_1\tilde C).
\]
Multiplying from the right by the inverse from Lemma 1 gives
\[
C=TP_{12}\,K\,(C^TS_1\tilde C)^{-1}.
\]
This writes every occupied orbital as a combination of the columns of \(TP_{12}\), whose span is that of \(A\).

**Failure.** Suppose a normalised occupied function \(v\) is orthogonal to all of B2, so \(v^TS_{12}=0\). Then \(v^TS_1P_{12}=v^TS_{12}=0\): \(v\) is orthogonal to the range of \(P_{12}\), and so to \(\tilde C\), which lies in it. Because \(Ov=v\), we have \(v^TS_1O=v^TS_1\) and \(v^TS_1(1-O)=0\). Therefore
\[
v^TS_1TP_{12}=v^TS_1\tilde OP_{12}=(v^TS_1\tilde C)\,\tilde C^TS_1P_{12}=0 .
\]
The function \(v\) is orthogonal to every IAO. It is missed entirely, not merely described poorly. ∎

**Remark on the assumptions.** The spanning argument uses only assumption 2. If assumption 1 alone fails, for instance because B1 is too small to distinguish the free-atom functions, the occupied orbitals are still spanned, but, since \(T\) is invertible, the number of independent orbitals equals the rank of \(P_{12}\) and is smaller than \(M\). Assumption 2 fails when an occupied orbital has a symmetry absent from B2, such as an occupied d orbital of an isolated atom given only s and p functions (in a molecule, functions on neighbouring atoms can supply the missing symmetry if the point group allows it; in a linear molecule s and p functions remain orthogonal to \(\delta\)-type d orbitals). A diffuse orbital of an excited configuration may come close to violating it. The remedy is to add functions to B2 that overlap with the missed orbital.

## Geometry of the deformation

A singular value decomposition of \(C^TS_1\tilde C\) supplies orthonormal bases \(c_i\) and \(\tilde c_i\) of the two occupied spaces with
\[
c_i^TS_1\tilde c_j=\delta_{ij}\cos\theta_i,\qquad 0\le\theta_i<\pi/2 .
\]
The \(\theta_i\) are the principal angles; none reaches \(\pi/2\), because the matrix is invertible. For \(\theta_i>0\) the pair \(c_i,\tilde c_i\) spans a plane, and different planes are orthogonal. Choose axes in the plane so that
\[
c=(1,0),\quad \tilde c=(\cos\theta,\sin\theta),\quad c_\perp=(0,1),\quad \tilde c_\perp=(-\sin\theta,\cos\theta).
\]
Then
\[
T\tilde c=O\tilde c=\cos\theta\;c,\qquad T\tilde c_\perp=(1-O)\tilde c_\perp=\cos\theta\;c_\perp .
\]
In each plane \(T\) is a rotation by \(-\theta\) multiplied by \(\cos\theta\). If \(\theta_i=0\), then \(c_i=\tilde c_i\) and \(Tc_i=c_i\). On functions orthogonal to both occupied spaces \(T\) is the identity. The singular values of \(T\) are thus \(\cos\theta_i\), twice for each nonzero angle, and otherwise 1.

This shows what happens near the point of failure. If the columns of \(P_{12}\) stay well conditioned, an occupied function nearly orthogonal to B2 is nearly orthogonal to the range of \(P_{12}\), hence to \(\tilde C\), and the largest angle approaches \(\pi/2\). As long as \(\theta_i<\pi/2\), however close, the span remains exact. The rotation then becomes large, however, and an IAO may no longer resemble its free-atom parent. Exact spanning alone does not guarantee this resemblance. Small angles do limit the deformation: in each plane \(T\tilde c-\tilde c=-\sin\theta\,c_\perp\) and \(T\tilde c_\perp-\tilde c_\perp=\sin\theta\,c\), so \(T\) moves a function of unit length by at most \(\sin\theta_{\max}\). This bound concerns \(T\) alone: the final orthogonalisation changes the functions further if they overlap, even when all angles are zero.

The singular values also protect linear independence. If \(\lambda\) is the smallest eigenvalue of \(P_{12}^TS_1P_{12}\), then for any unit column \(a\)
\[
\|TP_{12}a\|^2\ge\cos^2\theta_{\max}\,\|P_{12}a\|^2\ge\lambda\cos^2\theta_{\max}.
\]

## Consequences

**Populations.** Since \(C\) lies in the span of the orthonormal columns of \(A\), \(AA^TS_1C=C\). Let \(D=A^TS_1C\) hold the coefficients of the occupied orbitals on the IAOs. The population of IAO \(k\) is \(q_k=2\sum_iD_{ki}^2\), and
\[
\sum_kq_k=2\,\mathrm{Tr}\,D^TD=2\,\mathrm{Tr}\,C^TS_1AA^TS_1C=2\,\mathrm{Tr}\,C^TS_1C=2N .
\]
No electron is lost. With \(\mathrm{orth}(P_{12})\) in place of \(A\), the sum falls short by twice the total squared norm of the parts of the occupied orbitals outside that basis.

**Energies.** Let the occupied orbitals be eigenfunctions, \(HC=S_1C\varepsilon\), with \(\varepsilon\) diagonal. Using \(AD=C\),
\[
(A^THA)D=A^THC=A^TS_1C\varepsilon=D\varepsilon .
\]
The small \(M\times M\) Hamiltonian reproduces the occupied energies. Its other \(M-N\) eigenvectors are valence virtual orbitals, orthogonal to the occupied space. They are generally not eigenfunctions in B1.

**The case \(M=N\).** The IAOs then span the occupied space and nothing more. \(D\) is a square orthogonal matrix, its rows have unit length, and every \(q_k\) equals 2. Populations say nothing about bonding here; they can differ from 2 only if there is at least one valence virtual orbital.

## When B2 lies inside B1

In this case the free-atom functions are represented without error, so \(S_2=P_{12}^TS_1P_{12}\); the relation \(S_{12}=S_1P_{12}\) holds always, by the definition of \(P_{12}\). The round trip becomes
\[
\Pi=P_{12}P_{21}=P_{12}(P_{12}^TS_1P_{12})^{-1}P_{12}^TS_1 ,
\]
the orthogonal projector on the range of \(P_{12}\). Two results follow.

First, \((\Pi C)^TS_1(\Pi C)=C^TS_1\Pi C=W\), so \(\tilde C=\Pi CW^{-1/2}\) and \(C^TS_1\tilde C=WW^{-1/2}=W^{1/2}\). The eigenvalues of \(W\) are then \(\cos^2\theta_i\).

Second, let \(m\) be in the range of \(P_{12}\) with \(\tilde Om=0\). Then \(m\) is orthogonal to \(\Pi C\), and
\[
0=(\Pi C)^TS_1m=C^TS_1\Pi m=C^TS_1m ,
\]
so \(Om=0\) and \(Tm=(1-O)m=m\). Only the depolarised occupied part of the minimal space is deformed.

If the occupied orbitals themselves lie in B2, then \(\Pi C=C\), \(\tilde O=O\), and \(T=O^2+(1-O)^2=O+1-O=1\). No deformation is needed, and the free-atom functions return unchanged, apart from the final orthogonalisation.

**A shorter operator.** Consider \(T'=1+O-\tilde O\), with B2 again arbitrary. On the depolarised space \(T'\tilde C=\tilde C+O\tilde C-\tilde C=O\tilde C=T\tilde C\), so under assumption 2 its image also contains the occupied space. On the functions \(m\) in the range of \(P_{12}\) with \(\tilde Om=0\),
\[
T'm=m+Om,\qquad Tm=m-Om .
\]
The difference \(2Om\) is an occupied function, which both spans contain. Hence both operators give the same span, though in general different orbitals. If B2 lies inside B1, \(Om=0\) and the orbitals coincide as well.

## Example: two wells in one dimension

Independent electrons move along a line in the potential, in hartree with \(x\) in bohr,
\[
V(x)=-\mathrm{sech}^2x-3\,\mathrm{sech}^2(x-R),\qquad R=2.5 .
\]
The first well is atom A, the second atom B. With \(u=x-R\), the minimal basis consists of the bound states of the separate wells:
\[
\rho_1=\frac{\mathrm{sech}\,x}{\sqrt2},\quad
\rho_2=\frac{\sqrt3}{2}\,\mathrm{sech}^2u,\quad
\rho_3=\sqrt{\tfrac32}\,\mathrm{sech}\,u\,\tanh u .
\]
For the first, \((\mathrm{sech}\,x)''=\mathrm{sech}\,x-2\,\mathrm{sech}^3x\), so \(-\tfrac12\rho_1''-\mathrm{sech}^2x\,\rho_1=-\tfrac12\rho_1\). For the others, \(\rho_2''=(4-6\,\mathrm{sech}^2u)\rho_2\) and \(\rho_3''=(1-6\,\mathrm{sech}^2u)\rho_3\), which give energies \(-2\) and \(-\tfrac12\) hartree in well B.

B1 has 16 functions: Gaussians with four exponents at two centres, each with and without a factor \(x-c\), the signed displacement from its centre \(c\). Four electrons fill two orbitals, so \(N=2\) and \(M=3\). The values below are taken from the numerical output.

**Quality of the fit.** The best fit of the occupied orbitals by the three free-atom functions leaves remainders of norm 0.0177 and 0.1171, relative to orbitals of unit norm. With three IAOs the remainders are about \(10^{-15}\), which is rounding error. The size of the basis is unchanged; only its shape has adapted.

The eigenvalues of \(W\) are 0.985983 and 0.999980, so assumption 2 holds comfortably. The amount by which their sum falls short of 2 must equal the total squared remainder of the free-atom fit:
\[
2-1.985963=0.01404,\qquad 0.01773^2+0.11714^2=0.01404 .
\]
The principal angles are \(6.80^\circ\) and \(0.24^\circ\). The square of \(\cos6.80^\circ=0.99297\) is 0.98599, close to the smaller eigenvalue of \(W\), to which it would be equal if B2 lay inside B1. In that case the fit remainders would also be unchanged by projecting the free-atom functions into B1; here they change only from 0.01773 and 0.11714 to 0.01768 and 0.11713. In the same vein, the shorter operator changes no orbital by more than \(2.4\times10^{-6}\) in norm.

**Linear independence.** The smallest eigenvalue of the overlap matrix of the projected free-atom functions is 0.48464. The bound guarantees at least \(0.98599\times0.48464=0.4778\) after the action of \(T\). The computed value is 0.48464, unchanged to the digits printed.

**Energies.** The occupied energies are \(-2.05127\) and \(-0.77498\) hartree, in B1 and in the IAO basis alike (a complete basis would lower them by less than \(4\times10^{-5}\) hartree). The projected free-atom functions give \(-2.05054\) and \(-0.76192\) hartree, too high by 0.0007 and 0.0131 hartree. The one valence virtual orbital lies at \(-0.3075\) hartree.

**Bonding and populations.** On the IAOs descending from \(\rho_1,\rho_2,\rho_3\), the second occupied orbital has coefficients \(-0.658\), \(0.130\) and \(0.742\). The function \(\rho_3\) is negative on the side facing A, so opposite signs of the first and third coefficients mean that the facing lobes have the same sign: this dominant pair is bonding. The smaller coefficient on the IAO from \(\rho_2\) has the sign opposite to the first and adds a weaker antibonding part. The first occupied orbital has coefficient 0.169 on the IAO of A, which gives
\[
q_A=2(0.169^2+0.658^2)=2(0.0286+0.4330)=0.923 .
\]
Atom B holds 3.077 electrons, and the sum is 4.000. Measured against a reference of one electron on A and three on B, 0.077 electron has moved to B. Such a number belongs to this definition of an atom, including the choice of B2 and of the orthogonalisation. The orthogonalised projected free-atom functions account for only 3.972 electrons. The missing 0.028 is comparable with the transfer itself, so an exact span matters for the charges here.

**A case that fails.** Let the second occupied orbital be replaced by a normalised function of B1 orthogonal to the first and to all three free-atom functions. Assumption 2 is now violated. The first orbital is still reproduced to rounding error, while the remainder of the second has norm 1.000000: it is orthogonal to every IAO, as the last part of the proof requires.

## Table of computed values

```
well depths A, B: 1.0, 3.0 hartree
well separation R: 2.50 bohr
Gaussian exponents: [0.1, 0.3, 0.9, 2.7] bohr^-2
functions in large basis: 16; in minimal basis: 3
electrons: 4; occupied orbitals: 2
grid spacing: 0.05 bohr; points: 1051
free-atom energy, finite differences, A even: -0.5000 hartree
free-atom energy, finite differences, B even: -2.0002 hartree
free-atom energy, finite differences, B odd: -0.5005 hartree
smallest eigenvalue of S1: 2.47e-05
occupied orbital 1:
  energy, large basis: -2.051265 hartree
  energy, IAO basis: -2.051265 hartree
  energy, projected free-atom basis: -2.050536 hartree
  fit error norm, free-atom functions: 0.01773
  fit error norm, projected free-atom: 0.01768
  fit error norm, IAOs: 7.8e-16
  coefficients on IAOs (A even, B even, B odd): 0.16947 0.98527 -0.02297
occupied orbital 2:
  energy, large basis: -0.774982 hartree
  energy, IAO basis: -0.774982 hartree
  energy, projected free-atom basis: -0.761920 hartree
  fit error norm, free-atom functions: 0.11714
  fit error norm, projected free-atom: 0.11713
  fit error norm, IAOs: 1.1e-15
  coefficients on IAOs (A even, B even, B odd): -0.65781 0.13044 0.74181
valence virtual energy, IAO basis: -0.307498 hartree
Gram eigenvalues of occupied on minimal basis: 0.985983 0.999980
principal angles, occupied vs depolarised: 6.799 0.240 degrees
five smallest singular values of T: 0.992968 0.992968 0.999991 0.999991 1.000000
smallest metric eigenvalue before T: 0.48464
smallest metric eigenvalue after T: 0.48464
population A even: IAO 0.92285, projected free-atom 0.91009 electrons
population B even: IAO 1.97553, projected free-atom 1.97549 electrons
population B odd: IAO 1.10161, projected free-atom 1.08635 electrons
atom A population, IAO: 0.92285 electrons
atom B population, IAO: 3.07715 electrons
population sum, IAO: 4.00000 electrons
population sum, projected free-atom: 3.97194 electrons
largest orbital change with shorter operator: 2.36e-06
fit error norms when condition is violated: 5.6e-16 1.000000
```
